**Alias-free bandwidth of a dual-comb spectrometer**

For two combs with line spacings f₁ and f₁ + D, the largest alias-free bandwidth is B = f₁²/(2D) when f₁/(2D) is an integer; f₁ = 20 GHz and D = 10 MHz give 1000 lines and 20 THz. The program lists the beats between all pairs of lines in integer arithmetic and asserts that 1000 lines meet the alias-free condition, while 1001 lines fail for the two offsets tried, D/2 and D/4. A search over offsets and line numbers in three small comb pairs asserts the general rule that the number of lines is f₁/(2D) rounded up. A simulated photodiode record of a small pair with a limit of 20 lines returns all line amplitudes correctly at 20 lines, one wrong at 21 and seven wrong at 24. The program also asserts the bandwidth found from the pulse-to-pulse delay step, the sech spectrum of a soliton by quadrature, and the temperature change at which the beats leave their band if only the thermal shift of the line spacing is counted. The output shows that 100 fs pulses keep the beats above −40 dB over about 10.7 THz, so for them the envelope limits the useful width before aliasing does.

## Check in Python

```python
"""Alias-free bandwidth of a dual-comb spectrometer.

Result under test: B = f1**2 / (2 D), reached with N = f1 / (2 D) lines
when that ratio is an integer (in general N = ceil(f1 / (2 D))).
f1 : line spacing of comb 1 (the smaller spacing), Hz
D  : spacing difference, so comb 2 has spacing f2 = f1 + D, Hz
s  : optical offset between the lowest lines of the two combs, Hz
N  : number of lines in each comb
Alias-free: all same-number beats s + n D lie between 0 and f1/2,
no other beat lies there, and (beat - s)/D gives the line number.
"""
from fractions import Fraction
import numpy as np
from scipy.constants import c
from scipy.integrate import quad


def all_beats(f1, diff, offset, lines):
    """Absolute differences of every line of comb 1 (rows) and comb 2."""
    n = np.arange(lines, dtype=np.int64)
    return np.abs((offset + n * (f1 + diff))[None, :] - (n * f1)[:, None])


def alias_free(f1, diff, offset, lines):
    beats = all_beats(f1, diff, offset, lines)
    row, col = np.nonzero(2 * beats < f1)
    if len(row) != lines or np.any(row != col):
        return False
    return bool(np.all(beats[row, col] == offset + row * diff))


def collisions(f1, diff, offset, lines):
    """Number of same-number beats that coincide with a foreign beat."""
    beats = all_beats(f1, diff, offset, lines)
    foreign = beats[~np.eye(lines, dtype=bool)]
    return int(np.isin(np.diag(beats), foreign).sum())


# Inputs of the worked example
f1 = 20_000_000_000
D = 10_000_000
f2 = f1 + D
s = D // 2
N = f1 // (2 * D)
B = f1**2 / (2 * D)

# Real combs: enumerate every pair of lines in exact integers
assert alias_free(f1, D, s, N)
assert not alias_free(f1, D, s, N + 1)
hits = {m: collisions(f1, D, s, m) for m in (N, N + 1, N + 100)}
assert hits[N] == 0 and hits[N + 1] > 0
hits_quarter = collisions(f1, D, D // 4, N + 100)
assert hits_quarter == 0
assert not alias_free(f1, D, D // 4, N + 1)
optical_width = N * f1
assert optical_width == B

# Small combs: search all offsets and line numbers for the largest N
scan = []
for spacing, diff in ((200, 10), (210, 20), (330, 14)):
    best = max(m for m in range(1, 26)
               for offset in range(-diff, spacing // 2)
               if alias_free(spacing, diff, offset, m))
    law = -(-spacing // (2 * diff))
    assert best == law, (spacing, diff, best, law)
    scan.append((spacing, diff, best))


# Simulated detector record: spacing 40, difference 1, offset 1/2
def wrong_lines(lines):
    rng = np.random.default_rng(4)
    amplitude = rng.uniform(0.3, 1.0, lines)
    points, duration = 4096, 2.0
    t = np.arange(points) * duration / points
    n = np.arange(lines)
    field1 = amplitude @ np.exp(2j * np.pi * np.outer(40 * n, t))
    field2 = np.exp(2j * np.pi * np.outer(0.5 + 41 * n, t)).sum(axis=0)
    spectrum = np.fft.rfft(np.abs(field1 + field2)**2) / points
    recovered = np.abs(spectrum[2 * n + 1])
    return int(np.sum(np.abs(recovered - amplitude) > 1e-8))


wrong = {m: wrong_lines(m) for m in (20, 21, 24)}
assert wrong[20] == 0 and wrong[21] > 0 and wrong[24] > wrong[21]

# Time picture: slip between successive pulse pairs and its Nyquist width
slip = Fraction(1, f1) - Fraction(1, f2)
nyquist_width = 1 / (2 * slip)
assert nyquist_width == N * f2

# Wavelength limits of the band centred at 1550 nm
centre_wavelength = 1550e-9
centre = c / centre_wavelength
short_edge = c / (centre + B / 2)
long_edge = c / (centre - B / 2)

# Soliton envelope: field sech(t/t0), intensity FWHM = pulse_fwhm
pulse_fwhm = 100e-15
t0 = pulse_fwhm / (2 * np.arccosh(np.sqrt(2)))


def envelope(freq):
    """Field spectrum relative to the centre of the comb."""
    return 1 / np.cosh(np.pi**2 * t0 * freq)


for freq in (3e12, B / 2):
    w = 2 * np.pi * freq * t0
    integral = quad(lambda u: np.cos(w * u) / np.cosh(u), 0, 40,
                    limit=400, epsabs=1e-12)[0]
    assert abs(integral / (np.pi / 2) - envelope(freq)) < 1e-8
edge_line_db = 20 * np.log10(envelope(B / 2))
edge_beat_db = 2 * edge_line_db      # beat power follows P1 * P2
width_40db = 2 * np.arccosh(10.0) / (np.pi**2 * t0)
assert abs(40 * np.log10(envelope(width_40db / 2)) + 40) < 1e-9
pulse_to_fill = pulse_fwhm * width_40db / B

# Detector roll-off at the highest beat, single pole
detector_3db = 10e9
top_beat = s + (N - 1) * D
detector_db = -10 * np.log10(1 + (top_beat / detector_3db)**2)

# Temperature of one resonator, pumps fixed on the middle pair of lines
relative_shift_per_K = 1e-5
spacing_shift = relative_shift_per_K * f1
edge_shift = spacing_shift * (N // 2)
allowed_K = s / edge_shift


def band_inside(cooling_K):
    """Comb 2 is cooled, so its spacing grows about the pumped line."""
    n = np.arange(N)
    growth = relative_shift_per_K * f2 * cooling_K
    beat = s + n * D + (n - N // 2) * growth
    return beat.min() > 0 and beat.max() < f1 / 2


assert band_inside(0.9 * allowed_K) and not band_inside(1.1 * allowed_K)

# Linewidth of a beat and visibility of a narrow absorption line
pump_linewidth = 100e3
beat_linewidth = 2 * pump_linewidth   # independent pumps, no spacing noise
gas_fwhm = 4e9
midway = 1 / (1 + (f1 / gas_fwhm)**2)

print(f"spacing of comb 1: {f1/1e9:.2f} GHz")
print(f"spacing of comb 2: {f2/1e9:.2f} GHz")
print(f"spacing difference: {D/1e6:.1f} MHz")
print(f"offset of lowest pair: {s/1e6:.1f} MHz")
print(f"compression f1/D: {f1/D:.0f}")
print(f"upper limit of beats f1/2: {f1/2e9:.2f} GHz")
print(f"largest number of lines: {N}")
print(f"alias-free bandwidth: {B/1e12:.2f} THz")
print(f"outermost line distance: {(N-1)*f1/1e12:.2f} THz")
print(f"width on comb 2 axis: {N*f2/1e12:.2f} THz")
print(f"lowest beat: {s/1e6:.1f} MHz")
print(f"highest beat: {top_beat/1e9:.3f} GHz")
for m, count in hits.items():
    print(f"collided beats, {m} lines, s = D/2: {count}")
print(f"collided beats, {N+100} lines, s = D/4: {hits_quarter}")
for spacing, diff, best in scan:
    print(f"scan: spacing {spacing}, difference {diff}, largest N {best}")
for m, count in wrong.items():
    print(f"simulated record, {m} lines (limit 20): {count} wrong")
print(f"slip per pulse pair: {float(slip)*1e15:.3f} fs")
print(f"Nyquist width from slip: {float(nyquist_width)/1e12:.2f} THz")
print(f"time to separate teeth 1/D: {1e9/D:.0f} ns")
print(f"centre wavelength: {centre_wavelength*1e9:.0f} nm")
print(f"centre frequency: {centre/1e12:.2f} THz")
print(f"short-wave edge: {short_edge*1e9:.1f} nm")
print(f"long-wave edge: {long_edge*1e9:.1f} nm")
print(f"pulse duration (FWHM): {pulse_fwhm*1e15:.0f} fs")
print(f"line power at band edge: {edge_line_db:.1f} dB")
print(f"beat power at band edge: {edge_beat_db:.1f} dB")
print(f"width with beats above -40 dB: {width_40db/1e12:.2f} THz")
print(f"pulse for -40 dB at 20 THz edges: {pulse_to_fill*1e15:.1f} fs")
print(f"detector 3 dB frequency: {detector_3db/1e9:.0f} GHz")
print(f"detector response at top beat: {detector_db:.2f} dB")
print(f"relative spacing shift: {relative_shift_per_K:.0e} per K")
print(f"spacing shift: {spacing_shift/1e3:.0f} kHz/K")
print(f"edge beat shift: {edge_shift/1e6:.0f} MHz/K")
print(f"temperature change allowed by spacing shift alone: {allowed_K*1e3:.0f} mK")
print(f"pump linewidth: {pump_linewidth/1e3:.0f} kHz")
print(f"beat linewidth: {beat_linewidth/1e3:.0f} kHz")
print(f"beat linewidth / D: {beat_linewidth/D:.3f}")
print(f"absorption line FWHM: {gas_fwhm/1e9:.0f} GHz")
print(f"its strength at teeth if midway, one comb in sample: {100*midway:.1f} % of peak")
print("no test failed")
```

It prints:

```
spacing of comb 1: 20.00 GHz
spacing of comb 2: 20.01 GHz
spacing difference: 10.0 MHz
offset of lowest pair: 5.0 MHz
compression f1/D: 2000
upper limit of beats f1/2: 10.00 GHz
largest number of lines: 1000
alias-free bandwidth: 20.00 THz
outermost line distance: 19.98 THz
width on comb 2 axis: 20.01 THz
lowest beat: 5.0 MHz
highest beat: 9.995 GHz
collided beats, 1000 lines, s = D/2: 0
collided beats, 1001 lines, s = D/2: 1
collided beats, 1100 lines, s = D/2: 199
collided beats, 1100 lines, s = D/4: 0
scan: spacing 200, difference 10, largest N 10
scan: spacing 210, difference 20, largest N 6
scan: spacing 330, difference 14, largest N 12
simulated record, 20 lines (limit 20): 0 wrong
simulated record, 21 lines (limit 20): 1 wrong
simulated record, 24 lines (limit 20): 7 wrong
slip per pulse pair: 24.988 fs
Nyquist width from slip: 20.01 THz
time to separate teeth 1/D: 100 ns
centre wavelength: 1550 nm
centre frequency: 193.41 THz
short-wave edge: 1473.8 nm
long-wave edge: 1634.5 nm
pulse duration (FWHM): 100 fs
line power at band edge: -42.6 dB
beat power at band edge: -85.2 dB
width with beats above -40 dB: 10.69 THz
pulse for -40 dB at 20 THz edges: 53.5 fs
detector 3 dB frequency: 10 GHz
detector response at top beat: -3.01 dB
relative spacing shift: 1e-05 per K
spacing shift: 200 kHz/K
edge beat shift: 100 MHz/K
temperature change allowed by spacing shift alone: 50 mK
pump linewidth: 100 kHz
beat linewidth: 200 kHz
beat linewidth / D: 0.020
absorption line FWHM: 4 GHz
its strength at teeth if midway, one comb in sample: 3.8 % of peak
no test failed
```
